# Hydrogen chloride pressure that reverses rutile growth from TiCl4 and water: verification in Python

```python
"""
Result under test: for TiCl4(g) + 2 H2O(g) -> TiO2(rutile) + 4 HCl(g),
growth reverses at the HCl pressure
    p_rev = [K * p_TiCl4 * p_H2O**2]**(1/4),   pressures in units of 1 bar,
    K = exp(-(dH - T*dS)/(kB*T)).
dH, dS: reaction enthalpy and entropy at 298.15 K per TiO2 unit, held constant.
T: temperature; kB: Boltzmann constant. Energies are in eV, pressures in bar.
The inputs are rough values rounded from known thermochemistry.
A rotor-oscillator gas model and a Debye solid roughly size the heat-capacity error.
The Debye solid is fitted to entropy alone and overstates the heat capacity of
rutile near 298 K, which makes the heat-capacity shift somewhat too large.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
T_ref, T_use = 298.15, 600.0
dH, dS = -0.69, 0.70e-3
p_ticl4, p_water = 1e-3, 1e-3


def constant_data_energy(T):
    return dH - T * dS


def reversal_pressure(energy, T, pt=p_ticl4, pw=p_water):
    return (np.exp(-energy / (kB * T)) * pt * pw**2) ** 0.25


def box_extent(energy, T, pt, pw, ph):
    """Minimise free energy at fixed volume; positive extent means growth.
    Extent is measured as the pressure of TiCl4 consumed, in bar."""
    def free_energy(x):
        pressures = np.array([pt - x, pw - 2 * x, ph + 4 * x])
        return np.sum(pressures * (np.log(pressures) - 1)) + x * energy / (kB * T)
    upper = min(pt, pw / 2) * (1 - 1e-9)
    lower = -min(ph / 4 * (1 - 1e-9), 0.01)
    fit = minimize_scalar(free_energy, bounds=(lower, upper),
                          method="bounded", options={"xatol": 1e-11})
    return fit.x


# ---------- main result and its independent check ----------
dG = constant_data_energy(T_use)
K = np.exp(-dG / (kB * T_use))
p_rev = reversal_pressure(dG, T_use)
assert abs(p_rev - 1.2) < 0.05

# Start displaced from the predicted equilibrium and let the box relax.
for T in (500.0, 600.0, 700.0):
    for pt, pw in ((1e-3, 1e-3), (2e-3, 1e-3), (1e-3, 3e-3)):
        energy = constant_data_energy(T)
        predicted = reversal_pressure(energy, T, pt, pw)
        shift = 3e-4
        found = box_extent(energy, T, pt + shift, pw + 2 * shift,
                           predicted - 4 * shift)
        assert abs(found - shift) < 1e-6

extent_low = box_extent(dG, T_use, p_ticl4, p_water, 0.5 * p_rev)
extent_high = box_extent(dG, T_use, p_ticl4, p_water, 2.0 * p_rev)
assert extent_low > 1e-5 and extent_high < -1e-5

step = 0.1
slope_numeric = (
    np.log(reversal_pressure(constant_data_energy(T_use + step), T_use + step))
    - np.log(reversal_pressure(constant_data_energy(T_use - step), T_use - step))
) / (2 * step)
slope = dH / (4 * kB * T_use**2)
assert abs(slope_numeric / slope - 1) < 1e-5


# ---------- molecular model: rough lengths (angstrom) and modes (eV) ----------
class Gas:
    def __init__(self, masses, positions, symmetry, modes):
        m = np.array(masses) * const.atomic_mass
        r = np.array(positions, dtype=float) * const.angstrom
        r -= m @ r / m.sum()
        inertia = np.einsum("i,ij,ij->", m, r, r) * np.eye(3) - (r.T * m) @ r
        moments = np.linalg.eigvalsh(inertia)
        self.moments = moments[moments > 1e-6 * moments.max()]
        self.mass, self.symmetry = m.sum(), symmetry
        self.modes = np.array(modes)
        self.rigid_cp = 3.5 if len(self.moments) == 2 else 4.0

    def potential(self, T):
        """Chemical potential at 1 bar from the partition function."""
        kt = const.k * T
        trans = (2 * np.pi * self.mass * kt / const.h**2) ** 1.5 * kt / 1e5
        scaled = 2 * self.moments * kt / const.hbar**2
        if len(scaled) == 2:
            rot = np.sqrt(np.prod(scaled)) / self.symmetry
        else:
            rot = np.sqrt(np.pi * np.prod(scaled)) / self.symmetry
        vib = -np.sum(np.log(-np.expm1(-self.modes / (kB * T))))
        return -kB * T * (np.log(trans * rot) + vib)

    def entropy(self, T):
        enthalpy = self.rigid_cp * kB * T + np.sum(
            self.modes / np.expm1(self.modes / (kB * T)))
        return (enthalpy - self.potential(T)) / T

    def heat_capacity(self, T):
        x = self.modes / (kB * T)
        return kB * (self.rigid_cp + np.sum((x / (2 * np.sinh(x / 2))) ** 2))


mH, mO, mCl, mTi = 1.008, 15.999, 35.45, 47.867
r_OH, r_HCl, r_TiCl = 0.96, 1.27, 2.17
half_angle = np.radians(104.5 / 2)
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
modes_water = [0.45, 0.20, 0.47]
modes_hcl = [0.36]
modes_ticl4 = [0.048] + [0.014] * 2 + [0.062] * 3 + [0.017] * 3
water = Gas([mO, mH, mH],
            [[0, 0, 0],
             [r_OH * np.sin(half_angle), 0, r_OH * np.cos(half_angle)],
             [-r_OH * np.sin(half_angle), 0, r_OH * np.cos(half_angle)]],
            2, modes_water)
hcl = Gas([mH, mCl], [[0, 0, 0], [0, 0, r_HCl]], 1, modes_hcl)
ticl4 = Gas([mTi] + [mCl] * 4, np.vstack([[0, 0, 0], r_TiCl * tetra]),
            12, modes_ticl4)
reaction_gases = ((ticl4, -1), (water, -2), (hcl, 4))


def debye_average(x):
    return 3 / x**3 * quad(lambda t: t**3 / np.expm1(t) if t else 0.0, 0, x)[0]


def solid_free_energy(T, theta):
    x = theta / T
    return 3 * kB * T * (3 * np.log(-np.expm1(-x)) - debye_average(x))


def solid_entropy(T, theta):
    x = theta / T
    return 3 * kB * (4 * debye_average(x) - 3 * np.log(-np.expm1(-x)))


def solid_heat_capacity(T, theta):
    x = theta / T
    integral = quad(lambda t: t**4 / (4 * np.sinh(t / 2) ** 2) if t else 0.0,
                    0, x)[0]
    return 27 * kB / x**3 * integral


gas_entropy = sum(n * gas.entropy(T_ref) for gas, n in reaction_gases)
rough_solid_entropy = 0.52e-3
entropy_check = gas_entropy + rough_solid_entropy
# The rough molecular constants and rounded solid entropy limit this comparison.
assert abs(entropy_check - dS) < 0.04e-3

needed_solid_entropy = dS - gas_entropy
theta = brentq(lambda t: solid_entropy(T_ref, t) - needed_solid_entropy, 200, 1500)


def thermal_energy(T):
    return solid_free_energy(T, theta) + sum(
        n * gas.potential(T) for gas, n in reaction_gases)


energy_zero = constant_data_energy(T_ref) - thermal_energy(T_ref)


def model_energy(T):
    return energy_zero + thermal_energy(T)


def reaction_cp(T):
    return solid_heat_capacity(T, theta) + sum(
        n * gas.heat_capacity(T) for gas, n in reaction_gases)


tangent = (model_energy(T_ref + step) - model_energy(T_ref - step)) / (2 * step)
assert abs(tangent + dS) < 1e-8
enthalpy_gain = quad(reaction_cp, T_ref, T_use)[0]
entropy_gain = quad(lambda T: reaction_cp(T) / T, T_ref, T_use)[0]
dG_cp = dG + enthalpy_gain - T_use * entropy_gain
assert abs(dG_cp - model_energy(T_use)) < 1e-6
p_cp = reversal_pressure(dG_cp, T_use)

# ---------- other neglected effects, all with rough parameters ----------
enthalpy_error = 0.03
p_weaker = reversal_pressure(dG + enthalpy_error, T_use)
p_stronger = reversal_pressure(dG - enthalpy_error, T_use)

surface_energy, formula_volume, radius = 6.0, 0.031, 5.0  # eV/nm2, nm3, nm
grain_shift = 2 * surface_energy * formula_volume / radius
number = 4 * np.pi * radius**3 / (3 * formula_volume)


def sphere_energy(n):
    r = (3 * n * formula_volume / (4 * np.pi)) ** (1 / 3)
    return 4 * np.pi * r**2 * surface_energy


one_unit_cost = sphere_energy(number + 0.5) - sphere_energy(number - 0.5)
assert abs(one_unit_cost / grain_shift - 1) < 1e-5
p_grain = reversal_pressure(dG + grain_shift, T_use)

virial = -0.06  # nm3 per molecule
kt_volume = const.k * T_use / 1e5 * 1e27  # bar nm3
log_fugacity = virial * p_rev / kt_volume


def nonideal_integrand(p):
    density = 2 * p / kt_volume / (1 + np.sqrt(1 + 4 * virial * p / kt_volume))
    return virial * density / p


# The first virial term differs from the density expansion at second order.
assert abs(quad(nonideal_integrand, 0, p_rev)[0] - log_fugacity) < 1e-5
p_nonideal = p_rev * np.exp(-log_fugacity)

p_hcl_reactor = 2e-3
quotient = p_hcl_reactor**4 / (p_ticl4 * p_water**2)
driving_energy = dG + kB * T_use * np.log(quotient)
K_ref = np.exp(-constant_data_energy(T_ref) / (kB * T_ref))
assert constant_data_energy(T_use) < constant_data_energy(T_ref) and K < K_ref

print(f"Reference temperature: {T_ref:.2f} K")
print(f"Use temperature: {T_use:.0f} K")
print(f"Reaction enthalpy, rough input: {dH:.2f} eV")
print(f"Reaction entropy, rough input: {dS*1e3:.2f} meV/K")
print(f"TiCl4 pressure: {p_ticl4:.3f} bar")
print(f"Water pressure: {p_water:.3f} bar")
print(f"Boltzmann constant: {kB*1e3:.6f} meV/K")
print(f"kB T at 600 K: {kB*T_use:.5f} eV")
print(f"Standard reaction energy at 298.15 K: {constant_data_energy(T_ref):.4f} eV")
print(f"Standard reaction energy at 600 K: {dG:.4f} eV")
print(f"ln K at 600 K: {np.log(K):.3f} (no unit)")
print(f"K at 298.15 K: {K_ref:.3e} (no unit)")
print(f"K at 600 K: {K:.3e} (no unit)")
print(f"Fourth power of reversal pressure: {p_rev**4:.3f} bar^4")
print(f"HCl reversal pressure: {p_rev:.3f} bar")
print(f"HCl reversal pressure converted: {p_rev*1e5/const.torr:.0f} Torr")
for T in (500.0, 700.0):
    value = reversal_pressure(constant_data_energy(T), T)
    print(f"Reversal pressure at {T:.0f} K: {value:.3f} bar")
print(f"Slope d ln(p_rev)/dT at 600 K: {slope:.5f} 1/K")
print(f"Box extent from half p_rev: {extent_low:.3e} bar")
print(f"Box extent from twice p_rev: {extent_high:.3e} bar")
print(f"Reactor HCl pressure: {p_hcl_reactor:.3f} bar")
print(f"Reaction quotient in reactor: {quotient:.4f} (no unit)")
print(f"Reaction energy in reactor: {driving_energy:.3f} eV")
print(f"Bond lengths OH, HCl, TiCl: {r_OH:.2f}, {r_HCl:.2f}, {r_TiCl:.2f} angstrom")
print(f"Water modes: {modes_water} eV")
print(f"HCl mode: {modes_hcl} eV")
print(f"TiCl4 modes: {modes_ticl4} eV")
for name, gas in (("TiCl4", ticl4), ("Water", water), ("HCl", hcl)):
    print(f"{name} entropy at 298.15 K: {gas.entropy(T_ref)*1e3:.3f} meV/K")
print(f"Gas part of reaction entropy: {gas_entropy*1e3:.3f} meV/K")
print(f"Rutile entropy, rough input: {rough_solid_entropy*1e3:.2f} meV/K")
print(f"Reaction entropy from check: {entropy_check*1e3:.3f} meV/K")
print(f"Effective Debye temperature: {theta:.0f} K")
print(f"Model reaction heat capacity at 298.15 K: {reaction_cp(T_ref)*1e3:.3f} meV/K")
print(f"Model reaction heat capacity at 600 K: {reaction_cp(T_use)*1e3:.3f} meV/K")
print(f"Heat-capacity shift of reaction energy: {dG_cp-dG:.4f} eV")
print(f"Reversal pressure with heat capacities: {p_cp:.3f} bar")
print(f"Enthalpy allowance: {enthalpy_error:.2f} eV")
print(f"Reversal pressure, enthalpy raised: {p_weaker:.3f} bar")
print(f"Reversal pressure, enthalpy lowered: {p_stronger:.3f} bar")
print(f"Surface energy, rough: {surface_energy:.1f} eV/nm^2")
print(f"Volume per TiO2 unit, rough: {formula_volume:.3f} nm^3")
print(f"Grain radius: {radius:.1f} nm")
print(f"Grain energy shift: {grain_shift:.4f} eV")
print(f"Reversal pressure for grain: {p_grain:.3f} bar")
print(f"HCl virial coefficient, rough: {virial:.2f} nm^3")
print(f"Log fugacity coefficient: {log_fugacity:.2e} (no unit)")
print(f"Reversal pressure with nonideal HCl: {p_nonideal:.4f} bar")
print("all tests passed")
```

Output:

```
Reference temperature: 298.15 K
Use temperature: 600 K
Reaction enthalpy, rough input: -0.69 eV
Reaction entropy, rough input: 0.70 meV/K
TiCl4 pressure: 0.001 bar
Water pressure: 0.001 bar
Boltzmann constant: 0.086173 meV/K
kB T at 600 K: 0.05170 eV
Standard reaction energy at 298.15 K: -0.8987 eV
Standard reaction energy at 600 K: -1.1100 eV
ln K at 600 K: 21.468 (no unit)
K at 298.15 K: 1.553e+15 (no unit)
K at 600 K: 2.107e+09 (no unit)
Fourth power of reversal pressure: 2.107 bar^4
HCl reversal pressure: 1.205 bar
HCl reversal pressure converted: 904 Torr
Reversal pressure at 500 K: 2.348 bar
Reversal pressure at 700 K: 0.748 bar
Slope d ln(p_rev)/dT at 600 K: -0.00556 1/K
Box extent from half p_rev: 3.449e-04 bar
Box extent from twice p_rev: -9.338e-04 bar
Reactor HCl pressure: 0.002 bar
Reaction quotient in reactor: 0.0160 (no unit)
Reaction energy in reactor: -1.324 eV
Bond lengths OH, HCl, TiCl: 0.96, 1.27, 2.17 angstrom
Water modes: [0.45, 0.2, 0.47] eV
HCl mode: [0.36] eV
TiCl4 modes: [0.048, 0.014, 0.014, 0.062, 0.062, 0.062, 0.017, 0.017, 0.017] eV
TiCl4 entropy at 298.15 K: 3.662 meV/K
Water entropy at 298.15 K: 1.956 meV/K
HCl entropy at 298.15 K: 1.935 meV/K
Gas part of reaction entropy: 0.166 meV/K
Rutile entropy, rough input: 0.52 meV/K
Reaction entropy from check: 0.686 meV/K
Effective Debye temperature: 630 K
Model reaction heat capacity at 298.15 K: 0.150 meV/K
Model reaction heat capacity at 600 K: 0.125 meV/K
Heat-capacity shift of reaction energy: -0.0173 eV
Reversal pressure with heat capacities: 1.310 bar
Enthalpy allowance: 0.03 eV
Reversal pressure, enthalpy raised: 1.042 bar
Reversal pressure, enthalpy lowered: 1.393 bar
Surface energy, rough: 6.0 eV/nm^2
Volume per TiO2 unit, rough: 0.031 nm^3
Grain radius: 5.0 nm
Grain energy shift: 0.0744 eV
Reversal pressure for grain: 0.841 bar
HCl virial coefficient, rough: -0.06 nm^3
Log fugacity coefficient: -8.73e-04 (no unit)
Reversal pressure with nonideal HCl: 1.2058 bar
all tests passed
```
